# Shot-noise edge roughness in proton beam writing

## Problem (20 marks)

A proton beam exposes the half-plane $x<0$ of an SU-8 layer and leaves $x>0$ unexposed. The layer is treated as a model resist with these premises:

- Each proton carries one elementary charge $e$. The protons arrive independently, as a Poisson process of uniform mean density $n=D/e$ for $x<0$, where $D$ is the dose as charge per area.
- Each proton contributes the same blurred spot, projected onto the plane of the layer,
$$g(x,y)=\frac{1}{2\pi s^2}\exp\!\left(-\frac{x^2+y^2}{2s^2}\right),$$
where $s$ is the standard deviation along each axis.
- The resist edge lies where the summed exposure $F(x,y)=\sum_i g(x-x_i,\,y-y_i)$ equals $n/2$. There is no other source of noise.
- The density satisfies $ns^2\gg 1$, so the edge displacement is calculated to first order in the fluctuation of $F$.

| Quantity | Value |
|---|---|
| Dose $D$ | 0.03 C/m$^2$ |
| Blur $s$ (assumed) | 10 nm |
| Length of edge segment $L$ | 200 nm |
| Target roughness $\sigma_t$ | 0.5 nm |
| Elementary charge $e$ | 1.602 × 10⁻¹⁹ C |

Roughness $\sigma$ means the standard deviation of the edge position at one point along the edge.

(a) Find the mean exposure and its slope at $x=0$. (4 marks)

(b) Find the covariance of the exposure between two points on the line $x=0$. (5 marks)

(c) Derive $\sigma$ and the correlation length, evaluate both, and check the first-order premise. (5 marks)

(d) Find the standard deviation of the edge position averaged over the length $L$. State what changes in (c) and (d) if $s$ is doubled at fixed dose. (4 marks)

(e) Find the dose that gives the roughness $\sigma_t$. (2 marks)

## Solution

### (a) Mean and slope

The mean exposure is the density $n$ integrated against the spot over the half-plane. The integral along $y$ leaves a one-dimensional Gaussian. With $t=x-x'$, where $x'<0$ is the arrival position,
$$m(x)=n\int_x^\infty \frac{\exp(-t^2/2s^2)}{s\sqrt{2\pi}}\,dt=\frac n2\,\mathrm{erfc}\!\left(\frac{x}{s\sqrt2}\right).$$

Hence $m(0)=n/2$, and the mean exposure crosses the threshold at $x=0$. The magnitude of the slope there is
$$|m'(0)|=\frac{n}{s\sqrt{2\pi}}.$$

The arrival density is

$n=D/e$ = (0.03 C/m$^2$) / (1.602 × 10⁻¹⁹ C) = 0.187 nm$^{-2}$,

and the slope is 0.00747 nm$^{-3}$, an exposure density per length.

### (b) Covariance

Campbell's theorem for a Poisson process gives the covariance as the density times the integral of the product of the two spot functions:
$$C(y)=n\int_{-\infty}^{0}\!dx'\int_{-\infty}^{\infty}\!dy'\;g(x',y')\,g(x',y'-y).$$

Here the evenness of $g$ has been used. The $x'$ factor is
$$\frac{1}{2\pi s^2}\int_{-\infty}^0 \exp(-x'^2/s^2)\,dx'=\frac{1}{4s\sqrt\pi}.$$

For the $y'$ factor, completing the square gives $y'^2+(y'-y)^2=2(y'-y/2)^2+y^2/2$, so that factor is
$$\frac{1}{2s\sqrt\pi}\exp\!\left(-\frac{y^2}{4s^2}\right).$$

The product is
$$C(y)=\frac{n}{8\pi s^2}\exp\!\left(-\frac{y^2}{4s^2}\right),\qquad C(0)=\frac{n}{8\pi s^2}.$$

The standard deviation of the exposure at the edge is therefore $\sqrt{C(0)}$ = 0.00863 nm$^{-2}$.

### (c) Roughness and correlation length

Write $F=m+\delta F$. To first order the edge position $x_e(y)$ satisfies
$$\frac n2-|m'(0)|\,x_e(y)+\delta F(0,y)=\frac n2,$$
so $x_e(y)=\delta F(0,y)/|m'(0)|$. Its standard deviation is
$$\sigma=\frac{\sqrt{C(0)}}{|m'(0)|}=\sqrt{\frac{n}{8\pi s^2}}\;\frac{s\sqrt{2\pi}}{n}=\boxed{\frac{1}{2\sqrt n}=\frac12\sqrt{\frac eD}}.$$

The blur cancels because the noise and the slope both vary as $1/s$. Numerically,

$\sigma$ = (0.00863 nm$^{-2}$) / (0.00747 nm$^{-3}$) = **1.16 nm**.

The edge position has the same normalised correlation as the exposure, $\exp(-y^2/4s^2)$. Define the correlation length $\xi$ as the separation at which this equals $\exp(-1)$. Then
$$\xi=2s,$$
which gives $\xi$ = **20.0 nm** for the assumed blur.

**Check of the premise.** The first-order step needs a displacement small compared with $s$, and a fluctuation of the local slope small compared with the mean slope. The first ratio is
$$\frac{\sigma}{s}=\frac{1}{2s\sqrt n},$$
with the value 0.116. For the second, Campbell's theorem applied to $\partial g/\partial x$ gives the slope variance $n/(16\pi s^4)$, and so the ratio
$$\frac{\sqrt{n/(16\pi s^4)}}{n/(s\sqrt{2\pi})}=\frac{1}{s\sqrt{8n}},$$
with the value 0.0817. Both ratios are below 1/5, and both fall as $ns^2$ rises.

### (d) Edge position averaged over a segment

The variance of the average is the mean of the covariance over all pairs of points in the segment. Pairs with separation $u$ carry the weight $2(L-u)/L^2$, so
$$\sigma_L^2=\sigma^2 R,\qquad R=\frac{2}{L^2}\int_0^L (L-u)\exp\!\left(-\frac{u^2}{4s^2}\right)du.$$

The integral gives
$$R=\frac{2}{L^2}\left[\sqrt\pi\,sL\,\mathrm{erf}\!\left(\frac{L}{2s}\right)-2s^2\left(1-\exp\!\left(-\frac{L^2}{4s^2}\right)\right)\right].$$

For $L$ = 200 nm and $s$ = 10 nm, $R$ = 0.167, and

$\sigma_L=\sigma\sqrt R$ = (1.16 nm) × 0.409 = **0.473 nm**.

If $s$ is doubled at fixed dose:

| Quantity | $s$ = 10 nm | $s$ = 20.0 nm |
|---|---|---|
| $\sigma$ | 1.16 nm | 1.16 nm |
| $\xi$ | 20.0 nm | 40.0 nm |
| $\sigma_L$ | 0.473 nm | 0.648 nm |

The roughness at a point is unchanged and the correlation length doubles. The averaged position fluctuates more, because the integrand of $R$ increases with $s$ at every $u>0$ inside the segment.

### (e) Dose for the target roughness

Solving $\sigma_t=\tfrac12\sqrt{e/D_t}$ for the dose gives
$$D_t=\frac{e}{4\sigma_t^2}.$$

With $\sigma_t$ = 0.5 nm = 5.00 × 10⁻¹⁰ m,

$D_t$ = (1.602 × 10⁻¹⁹ C) / [4 × (5.00 × 10⁻¹⁰ m)$^2$] = **0.160 C/m$^2$**.

This is 5.34 times the original dose, equal to $(\sigma/\sigma_t)^2$. Since $D_t>D$ at the same $s$, both ratios checked in (c) are smaller than before, and the first-order premise remains satisfied.